# Signal speeds of truncated Legendre expansions in slab transport

A short pulse of electrons is released in a semiconductor layer, all with the same kinetic energy but moving in all directions. A detector stands a distance $L$ away. If each electron has speed $v$, none can arrive before $L/v$. A deterministic solver, however, may represent the directions by a few Legendre polynomials. When does its signal arrive, and can it outrun the electrons?

## The model

Take an isotropic parabolic band, no electric field, and elastic collisions. In atomic units $v=\sqrt{2E/m}$, with $E$ the kinetic energy and $m$ the effective mass. All quantities vary along $x$ alone, and $\mu$ is the cosine of the angle between the velocity and $x$. The distribution $f(x,\mu,t)$, whose integral over $\mu$ is the electron density, obeys

$$\partial_t f+v\mu\,\partial_x f=-Cf. \tag{1}$$

Collisions that depend on the scattering angle alone do not mix Legendre polynomials: $CP_l=\gamma_lP_l$. Here $\gamma_0=0$, because electrons are conserved, and $\gamma_l\ge0$. Define

$$f_l=\int_{-1}^{1}P_l f\,d\mu,\qquad f=\sum_l\frac{2l+1}{2}f_lP_l. \tag{2}$$

The truncation of order $N$ keeps $f_0,\dots,f_N$ with all their time derivatives and sets $f_{N+1}=0$.

## What is needed about Legendre polynomials

$P_n$ has degree $n$, is orthogonal on $[-1,1]$ to every polynomial of lower degree, and is scaled so that $P_n(1)=1$.

**Roots.** Suppose $P_n$ changed sign at only $k<n$ interior points. Multiply it by the polynomial of degree $k$ that changes sign at the same points. The product has one sign, so its integral is not zero, against orthogonality. Hence $P_n$ has $n$ real, simple roots inside $(-1,1)$. In particular $P_n(1)\neq0$, so the scaling is possible.

**Slope at 1.** The polynomial $[(1-\mu^2)P_n']'$ has degree $n$. Two integrations by parts move the operator onto any lower-degree factor without raising its degree, so the polynomial is orthogonal to all lower degrees and is a multiple of $P_n$. The leading terms give

$$[(1-\mu^2)P_n']'=-n(n+1)P_n. \tag{3}$$

At $\mu=1$ this reads $P_n'(1)=n(n+1)/2$.

**Recurrence.** Orthogonality removes from $\mu P_l$ all components below $l-1$, and parity removes component $l$. So $\mu P_l=aP_{l+1}+bP_{l-1}$. The value at 1 gives $a+b=1$. The slope at 1 gives

$$1+\frac{l(l+1)}2=a\frac{(l+1)(l+2)}2+(1-a)\frac{l(l-1)}2 ,$$

which simplifies to $l+1=a(2l+1)$. Therefore

$$\mu P_l=\frac{(l+1)P_{l+1}+lP_{l-1}}{2l+1}. \tag{4}$$

**Norm.** Let $h_l=\int P_l^2d\mu$. Evaluating $\int\mu P_lP_{l+1}d\mu$ with (4) applied to either factor gives $\frac{l+1}{2l+1}h_{l+1}=\frac{l+1}{2l+3}h_l$. With $h_0=2$ this yields $h_l=2/(2l+1)$, the factor used in (2).

## First derivation: the matrix of moments

Multiply (1) by $P_l$, integrate over $\mu$ and use (4):

$$\partial_tf_l+v\,\partial_x\frac{(l+1)f_{l+1}+lf_{l-1}}{2l+1}=-\gamma_lf_l. \tag{5}$$

With $f_{N+1}=0$, the streaming term is $vA\,\partial_x$ acting on the column of moments. The nonzero elements of $A$ are

$$A_{l,l+1}=\frac{l+1}{2l+1},\qquad A_{l,l-1}=\frac{l}{2l+1}.$$

A collisionless wave $f_l=u_l\,g(x-v\lambda t)$ requires $Au=\lambda u$. Row 0 says $u_1=\lambda u_0$, and each following row fixes the next component. If $u_0$ vanished, all of $u$ would vanish, so set $u_0=1$. Rows $0$ to $N-1$ are then the recurrence (4) at $\mu=\lambda$, and $u_l=P_l(\lambda)$. The last row demands

$$\frac{N}{2N+1}P_{N-1}(\lambda)=\lambda P_N(\lambda)=\frac{(N+1)P_{N+1}(\lambda)+NP_{N-1}(\lambda)}{2N+1},$$

where the second equality is (4). What remains is

$$P_{N+1}(\lambda)=0. \tag{6}$$

The $N+1$ distinct roots $\mu_j$ supply all the eigenvalues of this matrix of size $N+1$. For $N=1$ they are $\pm1/\sqrt3$.

Eigenvalues alone do not yet show that nothing runs ahead once collisions couple the waves. For that, let $g_l=\sqrt{(2l+1)/2}\,f_l$. The matrix becomes symmetric, with

$$S_{l,l+1}=S_{l+1,l}=\frac{l+1}{\sqrt{(2l+1)(2l+3)}},$$

and has the same eigenvalues. Let $Q=\sum_lg_l^2$ and $F=v\,g^{T}Sg$. Multiplying the equation for $g$ by $2g^T$ gives

$$\partial_tQ+\partial_xF=-2\sum_l\gamma_lg_l^2\le0,\qquad |F|\le cQ,\qquad c=v\mu_{\max}.$$

The bound on $F$ holds because the eigenvalues of $S$ lie between $-\mu_{\max}$ and $\mu_{\max}$. Consider an interval whose ends move inward at speed $c$, from $a$ and $b$ to $a(t)=a+ct$ and $b(t)=b-ct$. Then

$$\frac{d}{dt}\int_{a(t)}^{b(t)}Q\,dx\le\big[F-cQ\big]_{a(t)}-\big[F+cQ\big]_{b(t)}\le0 .$$

If the interval is empty at the start, it stays empty while it shrinks. No signal outruns $v\mu_{\max}$, and $\mu_{\max}<1$.

## Second derivation: projection onto polynomials

The truncated distribution is a polynomial in $\mu$ of degree at most $N$. Multiplication by $\mu$ can raise the degree to $N+1$, and the truncation discards the part along $P_{N+1}$. With $\Pi$ the orthogonal projection onto degree at most $N$, the truncated system is

$$\partial_tf+v\,\Pi(\mu\,\partial_xf)=-Cf. \tag{7}$$

An eigenfunction $q(\mu)$ of streaming satisfies $\Pi(\mu q)=\lambda q$. The discarded part $\mu q-\Pi(\mu q)$ is a multiple of $P_{N+1}$, so

$$(\mu-\lambda)\,q(\mu)=\kappa P_{N+1}(\mu). \tag{8}$$

The constant $\kappa$ is not zero, since otherwise $q=0$. Setting $\mu=\lambda$ gives $P_{N+1}(\lambda)=0$ again. Conversely, for each root $\mu_j$ the quotient $P_{N+1}/(\mu-\mu_j)$ is a polynomial of degree $N$ that satisfies (8).

This route also shows what the waves are. Evaluate (7) at $\mu=\mu_i$. The discarded part vanishes there, so

$$\partial_tf(\mu_i)+v\mu_i\,\partial_xf(\mu_i)=-(Cf)(\mu_i). \tag{9}$$

The truncated solver carries $f$ along $N+1$ discrete directions, coupled by collisions.

To find how many electrons each direction carries, let $\ell_j$ be the polynomial of degree $N$ equal to 1 at $\mu_j$ and 0 at the other roots. Then $f=\sum_jf(\mu_j)\ell_j$, and the density is $\sum_jw_jf(\mu_j)$ with $w_j=\int\ell_jd\mu$. For $i\ne j$, $\ell_i\ell_j$ is $P_{N+1}$ times a polynomial of degree $N-1$, so $\int\ell_i\ell_jd\mu=0$. Since $\sum_i\ell_i=1$, it follows that $\int\ell_j^2d\mu=w_j>0$.

Expanding $P_l=\sum_iP_l(\mu_i)\ell_i$ gives $\int P_l\ell_jd\mu=w_jP_l(\mu_j)$. Put these moments into (2) and evaluate $\ell_j$ at $\mu_j$:

$$\frac1{w_j}=\sum_{l=0}^{N}\frac{2l+1}{2}P_l(\mu_j)^2. \tag{10}$$

An isotropic pulse has $f=f_0/2$ in every direction, so a share $w_j/2$ starts in wave $j$. The same expansion turns the collision term into

$$(Cf)(\mu_i)=\sum_jC_{ij}f(\mu_j),\qquad C_{ij}=w_j\sum_l\frac{2l+1}{2}\gamma_lP_l(\mu_i)P_l(\mu_j).$$

A sharp front in wave $j$ therefore decays at the rate $\Gamma_j=C_{jj}$. The other waves cross it at different speeds and stay continuous there, so they do not change its jump. For isotropic scattering, $\gamma_l=1/\tau$ for $l\ge1$. Without the factor $\gamma_l$, the sum for $C_{ij}$ would be the expansion of $\ell_j$ evaluated at $\mu_i$, which is $\delta_{ij}$. Adding and subtracting the term $l=0$ therefore gives

$$C_{ij}=\frac1\tau\left(\delta_{ij}-\frac{w_j}{2}\right),\qquad \Gamma_j=\frac1\tau\left(1-\frac{w_j}{2}\right). \tag{11}$$

The front weakens but keeps its speed, so the bound $v\mu_{\max}$ is attained. Here the transfer rates $-C_{ij}$ between different directions are positive, as for real electrons changing direction. For scattering mostly through small angles some of them can be negative, and $f(\mu_i)$ can then dip below zero.

## Low, even and high orders

When $N$ is even, $P_{N+1}$ is odd and one root is zero. For $N=2$, equation (10) at $\mu=0$ gives $1/w=\tfrac12(1+\tfrac54)=\tfrac98$. A share $w/2=4/9$ of an isotropic pulse then stays in place until it scatters. This is an artefact of the truncation.

The top speed rises with $N$. The matrix $S$ for order $N$ is the upper left block of that for $N+1$, so its largest eigenvalue cannot exceed the larger matrix's. If the two were equal, the smaller matrix's top eigenvector, extended by a zero, would be an eigenvector of the larger. Its rows, read from the bottom up, would then make every component zero.

For large $N$ write $\mu=\cos\theta$, $n=N+1$ and $y=\sqrt{\sin\theta}\,P_n$. Equation (3) becomes

$$y''+\left[\left(n+\tfrac12\right)^2+\frac1{4\sin^2\theta}\right]y=0 .$$

Near $\theta=0$, $1/(4\sin^2\theta)=1/(4\theta^2)+1/12+\dots$. Without the bounded remainder this is the equation of $\sqrt\theta\,J_0((n+\tfrac12)\theta)$, the solution that keeps $P_n$ finite at the pole. With $j_{01}=2.405$ the first zero of $J_0$, to leading order

$$\mu_{\max}\approx\cos\frac{j_{01}}{N+3/2},\qquad 1-\mu_{\max}\approx\frac{j_{01}^2}{2(N+3/2)^2}. \tag{12}$$

At $N=3$ the cosine gives 0.8606, against the root 0.8611. A speed deficit below 1 % of $v$ needs $N=16$.

## How an infinite speed enters

For $N=1$, multiply the time derivative of $f_1$ by a factor $\zeta$:

$$\partial_tf_0+v\,\partial_xf_1=0,\qquad \zeta\,\partial_tf_1+\frac v3\partial_xf_0=-\frac{f_1}{\tau}.$$

Without collisions, a wave of speed $v\lambda$ needs $\lambda u_0=u_1$ and $\zeta\lambda u_1=u_0/3$, so $\lambda=\pm1/\sqrt{3\zeta}$. The speed is $v/\sqrt3$ for the full system and diverges as $\zeta\to0$. In that limit $f_1=-(v\tau/3)\partial_xf_0$, and the density diffuses with $D=v^2\tau/3$. A point source then spreads as a Gaussian of variance $2Dt$, which puts a fraction $\mathrm{erfc}(vt/\sqrt{4Dt})$ of the electrons beyond $|x|=vt$.

## Electrons crossing a GaAs layer

Take $E=0.030$ eV, $m=0.067$ electron masses, $L=300$ nm and a temperature of 77 K. The speed is $v=0.397$ nm/fs, and the first true arrival is at $300/0.3969=756$ fs. A mobility of $10^5$ cm²/Vs gives $\tau=3809$ fs through $\tau=m\times$ mobility (unit charge). This is an average over energies, used here as a rough value at one energy; at 0.030 eV, 4.5 times the thermal energy, the actual value can be longer by a factor of two or more. The length $v\tau$, about 1500 nm, is the path over which an electron loses its direction. It exceeds $L$. With isotropic scattering, 82 % of the electrons that start along $x$ towards the detector cross without a collision; if the same $\tau$ came from many small deflections, the median deflection over the flight would be about 30°. They need not cross undisturbed: ionized impurities can deflect them, mostly by small angles that hardly affect the mobility. The front shares below replace this by isotropic scattering with the same $\tau$. They depend on that choice: with the angular law of screened Coulomb scattering and the same $\gamma_1=1/\tau$, the $N=3$ front decays with $\Gamma\tau=1.81$ instead of 0.83, and its share on arrival falls from 0.144 to 0.115.

For $N=3$ the front moves at $0.8611\times0.3969=0.342$ nm/fs (3.42 angstrom/fs) and arrives at 878 fs, 16 % later than the true time. On arrival it still carries the share

$$0.1739\,\exp\!\left(-0.8261\times\frac{877.8}{3809}\right)=0.144$$

of the pulse. With $N=1$ the arrival is at 1309 fs, and with $N=7$ at 787 fs.

A smooth isotropic pulse of half-width 90 nm was also carried through the $N=3$ system for 756 fs, with isotropic scattering. Beyond the predicted edge the density was about $10^{-13}$ of the initial peak. At the front's centre it was 0.159 of that peak. The electrons that never left this wave supply $0.1739\exp(-0.8261\times755.9/3809)=0.148$. The slower forward wave, centred at $0.340\times300=102$ nm, ends at 192 nm, short of the front's centre at 258 nm. The excess is therefore due to electrons that changed direction in collisions.

Diffusion fails here in the opposite direction. With $D=200$ nm²/fs, the argument of erfc at 756 fs is $300/\sqrt{4\times200\times755.9}=0.386$. A fraction 0.585 of the electrons is then farther from the source than the fastest possible one, half of them on the detector's side.

The material values are rough ones for high-purity GaAs, chosen separately: the mobility is not calculated from the impurity density. The assumed $5\times10^{13}$ cm⁻³ free electrons and $2\times10^{14}$ cm⁻³ ionized impurities are far below the doping of ordinary device contacts. More impurities shorten $\tau$ and weaken the front, but leave its speed in this model unchanged. Real layers shift or spread the single speed $v$ assumed here:

- Band nonparabolicity lowers $v$ by 2.6 %.
- A stray field of 50 V/cm along $x$ raises or lowers the speed, depending on its sign, by 2.5 % at the exit. This value is an assumption that needs the 300 nm path to lie several micrometres from surfaces and contacts. At this doping a 0.7 eV surface barrier depletes about 4.5 µm with a field near 3 kV/cm, a drop of 0.09 eV over 300 nm, and heavily doped contacts 300 nm apart would spill about $10^{15}$ cm⁻³ electrons into the layer. The field-free model does not apply there.
- The screened impurity potential, 0.0022 eV rms, spreads the speed by about 4 %.
- For electrons moving along $x$, the pulse's rms width $\sigma=35.8$ nm implies a relative speed spread of at least $1/(2k\sigma)=6.1$ %, with $k=mv$.
- At exactly 0.030 eV, optical-phonon emission is forbidden, since the phonon energy is 0.036 eV. Reaching that energy takes a speed only 9.5 % above $v$, so the spreads listed above allow some electrons to emit: a Gaussian spread of 6.1 % alone puts about 6 % of the electrons moving along $x$ above the threshold, and about 4 % emit during the flight. Absorption has a chance of 2.3 % during the flight, but it multiplies the speed by 1.48, so those few electrons can outrun $v$. Both speed ratios are for the parabolic band.

The speed deficit is 42 % for $N=1$, 14 % for $N=3$ and 7 % for $N=5$. At $N=5$ the deficit is already comparable to the speed spreads listed above. This concerns the front's speed only. The density behind the front can need higher orders, because the few discrete directions of a low order can show up as separate humps. For the smooth pulse above at 756 fs, the $N=5$ density has four humps where exact one-speed transport has one broad maximum, and it is off by up to 43 % of the exact central density; at $N=7$ the largest error is 14 %. The numerical output lists the other values.

## What each derivation assumes

Both derivations assume a slab, one speed, no field, and all time derivatives retained. They differ in how they use the truncation.

The first needs the recurrence coefficients, but the closure enters in the last row alone. It can therefore judge other closures. For $N=1$ with $f_2=\beta f_0$ and constant $\beta$, the last row becomes $P_2(\lambda)=\beta$, or $\lambda^2=(1+2\beta)/3$. For $\beta>1$ signals outrun the electrons. For $\beta<-\tfrac12$ the eigenvalues are imaginary, and short waves grow without a bound on their rate. Truncation at some order does not by itself secure finite real speeds; the choice $f_{N+1}=0$ does, provided all time derivatives are kept.

The second needs no recurrence coefficients, but it requires the discarded part to be proportional to $P_{N+1}$. That holds for orthogonal projection and fails for the closure with $\beta\ne0$. In return it identifies the waves as discrete directions. This explains why the solver is late: its most forward direction is still tilted away from the $x$ axis.

## Computed values

```
Electron energy: 0.030 eV
Effective mass: 0.067 electron masses
Temperature: 77 K
Mobility: 1.0e+05 cm2/Vs
Distance: 300 nm
Pulse half-width: 90 nm
Pulse rms width: 35.8 nm
Free electrons: 5.0e+13 cm^-3
Ionized impurities: 2.0e+14 cm^-3
Permittivity static, high-frequency: 12.9, 10.9
Optical phonon energy: 0.036 eV
Nonparabolicity: 0.6 1/eV
Stray field: 50 V/cm
Carrier speed v: 0.3969 nm/fs
Collision time: 3809 fs
Mean free path: 1512 nm
True first arrival: 755.9 fs
N=1: mu_max 0.57735, speed 0.2291 nm/fs, arrival 1309.3 fs, front share 0.4211
N=2: mu_max 0.77460, speed 0.3074 nm/fs, arrival 975.9 fs, front share 0.2309
N=3: mu_max 0.86114, speed 0.3418 nm/fs, arrival 877.8 fs, front share 0.1438
N=5: mu_max 0.93247, speed 0.3701 nm/fs, arrival 810.7 fs, front share 0.0705
N=7: mu_max 0.96029, speed 0.3811 nm/fs, arrival 787.2 fs, front share 0.0416
N=11: mu_max 0.98156, speed 0.3896 nm/fs, arrival 770.1 fs, front share 0.0194
N=3 mode: mu -0.86114, initial share 0.17393, decay rate*tau 0.82607
N=3 mode: mu -0.33998, initial share 0.32607, decay rate*tau 0.67393
N=3 mode: mu +0.33998, initial share 0.32607, decay rate*tau 0.67393
N=3 mode: mu +0.86114, initial share 0.17393, decay rate*tau 0.82607
N=3 front speed: 3.418 angstrom/fs
N=1 speed deficit: 42.3 %
N=3 speed deficit: 13.9 %
First zero of J0: 2.40483
N=3 asymptotic mu_max: 0.86057
Smallest N with speed deficit below 1 %: 16
N=3 largest density beyond front / initial peak: 1e-13
N=3 front height / initial peak: 0.1588
Diffusion constant: 200.0 nm^2/fs
Diffusion fraction beyond v*t: 0.585
Nonparabolic speed change: -2.6 %
Phonon occupation: 0.00442
Phonon absorption time: 32215 fs
Absorption chance in flight: 0.0232
Speed factor after absorption: 1.483
Stray-field energy: 0.0015 eV
Stray-field speed change at exit: 2.5 %
Screening length: 308 nm
Impurity potential rms: 0.0022 eV
Impurity speed spread: 3.7 %
Plasma frequency * flight time: 0.324
Space-charge response 1-cos: 0.052
Minimum quantum speed spread: 6.1 %
Background occupation at this energy: 9.6e-06
```
